# Length and velocity couplings in the hydrogen 2s–2p quench line shape: test program

```python
"""p.A versus d.E coupling in Lamb's 2s-2p quenching problem (Hartree units, q=-1).
Tests: (1) <b|d/dz|a>=(Ea-Eb)z from explicit derivatives; (2) cV=cL-iAz by quadrature;
(3) two-photon amplitude 2s->1s+w+w' equal in both gauges, background -D/w;
(4) symbolic identities; (5) time propagation of L, correct V and naive V models
against the rate formulas; (6) peak shift of the naive line."""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants as pc, alpha
from scipy.special import eval_genlaguerre, gammaln
from scipy.linalg import eigh, expm
from scipy.integrate import simpson
from scipy.optimize import minimize_scalar

MHZ = pc['hartree-hertz relationship'][0] / 1e6
T_AU = pc['atomic unit of time'][0]
F_AU = pc['atomic unit of electric field'][0]
lam = 243 / 2 * 1060.0 / MHZ          # strength of lam*exp(-2r), mimics the 2s-2p gap
E0, T = 50.0 / F_AU, 300e-9 / T_AU    # chosen field amplitude and pulse length

# radial quadrature with r=s^2 and orthonormal Laguerre basis
xg, wg = np.polynomial.legendre.leggauss(24)
s = (0.5 * np.arange(40)[:, None] + 0.25 * (xg + 1)).ravel()
r, wr = s**2, np.tile(0.25 * wg, 40) * 2 * s

def solve(l, strength, n=45):
    a = 2.0 * l + 2.0
    f, df = [], []
    for k in range(n):
        pre = np.exp(0.5 * (gammaln(k + 1) - gammaln(k + a + 1)) - r / 2) * r**(l + 1)
        dL = -eval_genlaguerre(k - 1, a + 1, r) if k > 0 else 0.0 * r
        f.append(pre * eval_genlaguerre(k, a, r))
        df.append(f[-1] * ((l + 1) / r - 0.5) + pre * dL)
    f, df = np.array(f), np.array(df)
    pot = l * (l + 1) / (2 * r**2) - 1 / r + strength * np.exp(-2 * r)
    S = (f * wr) @ f.T
    assert abs(S - np.eye(n)).max() < 1e-10
    E, C = eigh(0.5 * (df * wr) @ df.T + (f * wr * pot) @ f.T, S)
    C = C * np.sign((C.T @ f)[:, 10])  # positive near the origin
    return E, C.T @ f, C.T @ df

def elements(strength):
    Es, us, dus = solve(0, strength)
    Ep, up, _ = solve(1, strength)
    z = (up * wr) @ (r * us[:2]).T / np.sqrt(3)            # <np|z|1s,2s>
    g = (up * wr) @ (dus[:2] - us[:2] / r).T / np.sqrt(3)  # <np|d/dz|1s,2s>
    return Es, Ep, z, g

g_coulomb = elements(0.0)[3][0, 1]
assert abs(g_coulomb) < 1e-10
Es, Ep, z, g = elements(lam)
w0, Om, w21 = Es[1] - Ep[0], Es[1] - Es[0], Ep[0] - Es[0]
d, z1, g2 = z[0, 1], z[0, 0], g[0, 1]
D, gam = z1 * d, 4 / 3 * alpha**3 * w21**3 * z1**2
assert abs(w0 / (2 * lam / 243) - 1) < 1e-3       # second order in lam neglected
assert abs(d + 3) < 1e-3 and abs(z1 - 128 * np.sqrt(2) / 243) < 1e-4
assert abs(g2 / (w0 * d) - 1) < 1e-4              # g2 ~ 5e-7, rounding ~ 1e-12
assert abs(-g[0, 0] / (w21 * z1) - 1) < 1e-9
assert abs(np.sum(z[:, 0] * z[:, 1] * (2 * Ep - Es[0] - Es[1]))) < 1e-9
print(f"lambda = {lam:.5e} Eh; E0 = 50 V/m = {E0:.5e} au; T = 300 ns = {T:.5e} au")
print(f"w0 = {w0:.5e} Eh = {w0*MHZ:.2f} MHz; Omega = {Om:.6f} Eh; w_2p1s = {w21:.6f} Eh")
print(f"d = {d:.5f} a0; z_1s2p = {z1:.5f} a0; D = {D:.5f} a0^2")
print(f"<2p|d/dz|2s> = {g2:.5e} 1/a0; w0*d = {w0*d:.5e}; pure Coulomb: below 1e-10")
print(f"gamma = {gam:.5e} Eh = {gam/T_AU:.4e} 1/s = 2pi*{gam*MHZ:.2f} MHz")
print(f"gamma/w0 = {gam/w0:.5f}; E0|d|/2 = {E0*abs(d)/2:.4e} Eh")

# symbolic identities
x, w, wp, G, v0 = sp.symbols('x w wp G v0')
br = 1 / (x - w) + 1 / (x - wp)
assert sp.simplify((x * (w + wp - x) - w * wp) * br - (w + wp - 2 * x)) == 0
xc = v0 + sp.I * G / 2
assert sp.simplify(xc / w / (xc - w) - 1 / w - 1 / (xc - w)) == 0
assert sp.simplify((v0 / w / (xc - w) - 1 / w) * (xc - w) - (1 - sp.I * G / (2 * w))) == 0

def amplitudes(om):
    """Total and resonant-2p amplitudes in both gauges (no width)."""
    omp, xn = Om - om, Es[1] - Ep
    nL, nV = z[:, 0] * z[:, 1], -g[:, 0] * g[:, 1] / (om * omp)
    b = 1 / (xn - om) + 1 / (xn - omp)
    return nL @ b, nV @ b, nL[0] / (w0 - om), nV[0] / (w0 - om)

mL, mV = amplitudes(0.1)[:2]
assert abs(mV / mL - 1) < 1e-8
print(f"optical check w=0.1 Eh: M_L = {mL:.8f}, M_V = {mV:.8f} a0^2/Eh")
for q in (0.7, 1.3, -0.7, -1.3):
    om = q * w0
    mL, mV, rL, rV = amplitudes(om)
    assert abs(mV / mL - 1) < 1e-4
    assert abs(rV / rL / (w0 / om * w21 / (Om - om)) - 1) < 1e-4
    assert abs((mV - rV) / (-D / om) - 1) < 1e-4 and abs(mL / rL - 1) < 1e-5
    print(f"w/w0={q:+.1f}: M_L={mL:.5e} M_V={mV:.5e} resV={rV:.5e} a0^2/Eh")
    print(f"   bgV={mV-rV:.5e} -D/w={-D/om:.5e} bgL={mL-rL:.3f} a0^2/Eh; resV/resL={rV/rL:.5f}")
print(f"w_2p1s/w' - 1 at w=0.7w0: {w21/(Om-0.7*w0)-1:.3e}")

def rate_L(om, width=None):
    h = gam**2 / 4 if width is None else width**2 / 4
    return (E0 * d / 2)**2 * gam * (1 / ((om - w0)**2 + h) + 1 / ((om + w0)**2 + h))

for q in (0.7, 1.3):  # rate from the complete velocity-gauge amplitude
    om = q * w0
    full = (E0 / 2)**2 * 4 / 3 * alpha**3 * sum(
        (Om - o)**3 * amplitudes(o)[1]**2 for o in (om, -om))
    assert abs(full / rate_L(om, 0.0) - 1) < 2e-4
    print(f"w/w0={q}: full-V rate {full/T_AU:.4e} 1/s; L rate, no width {rate_L(om,0.0)/T_AU:.4e} 1/s")

def A_of(t, om):
    return -E0 / om * np.sin(np.pi * t / T)**2 * np.sin(om * t)

def E_of(t, om):
    u = np.pi * t / T
    return E0 * (np.sin(u)**2 * np.cos(om * t)
                 + np.pi / (T * om) * np.sin(2 * u) * np.sin(om * t))

# first-order bare amplitudes at mid-pulse, no damping
om = 0.7 * w0
t = np.linspace(0, T / 2, 200001)
ph = np.exp(-1j * w0 * t)
def cint(y): return simpson(y.real, x=t) + 1j * simpson(y.imag, x=t)
cL = -1j * d * cint(E_of(t, om) * ph)
cV = -g2 * cint(A_of(t, om) * ph)
shift = -1j * A_of(T / 2, om) * d * ph[-1]
assert abs(cV - cL - shift) < 1e-4 * abs(cV) and abs(shift) > 0.1 * abs(cV)
print(f"mid-pulse, w=0.7w0: |cL|={abs(cL):.5e} |cV|={abs(cV):.5e} |A d|={abs(shift):.5e}")

eps = -w0 - 0.5j * gam   # complex 2p energy, E_2s = 0; order (2s, 2p)
def ham(kind, t, om):
    H = np.zeros((len(t), 2, 2), complex)
    A = A_of(t, om)
    if kind == 'V':      # U H_eff U^-1 with U = exp(-i A d sigma_x)
        c, sn = np.cos(A * d), np.sin(A * d)
        H[:, 0, 0], H[:, 1, 1] = eps * sn**2, eps * c**2
        H[:, 0, 1], H[:, 1, 0] = -1j * eps * sn * c, 1j * eps * sn * c
        return H
    H[:, 1, 1] = eps
    if kind == 'L':
        H[:, 0, 1] = H[:, 1, 0] = E_of(t, om) * d
    else:                # naive: A p with decay left on the bare 2p state
        H[:, 0, 1], H[:, 1, 0] = 1j * A * g2, -1j * A * g2
    return H

U = expm(-1j * A_of(T / 2, om) * d * np.array([[0., 1.], [1., 0.]]))
Href = U @ np.diag([0, eps]) @ np.linalg.inv(U)
assert abs(ham('V', np.array([T / 2]), om)[0] - Href).max() < 1e-12 * w0

def propagate(kind, om, t_end, n=2**16):
    """RK4 step matrices multiplied pairwise; returns the state grown from 2s."""
    h = t_end / n
    F = -1j * h * ham(kind, np.linspace(0, t_end, 2 * n + 1), om)
    F0, F1, F2, one = F[:-1:2], F[1::2], F[2::2], np.eye(2)
    k2 = F1 @ (one + F0 / 2)
    k3 = F1 @ (one + k2 / 2)
    M = one + (F0 + 2 * k2 + 2 * k3 + F2 @ (one + k3)) / 6
    while len(M) > 1:
        M = M[1::2] @ M[0::2]
    return M[0][:, 0]

pL, pV = propagate('L', om, T / 2), propagate('V', om, T / 2)
assert abs(pV - U @ pL).max() < 1e-6 * abs(pL[1])
print(f"mid-pulse with decay: bare 2p population L {abs(pL[1])**2:.4e}, V {abs(pV[1])**2:.4e}")
print(f"effective time 3T/8 = {3*T/8*T_AU*1e9:.1f} ns")
for q in (0.7, 1.0, 1.3):
    om = q * w0
    loss = {k: -2 * np.log(abs(propagate(k, om, T)[0])) for k in 'LVN'}
    pred = rate_L(om) * 3 * T / 8
    assert abs(loss['V'] / loss['L'] - 1) < 1e-5
    assert abs(loss['L'] / pred - 1) < 5e-3   # pulse bandwidth and saturation ~ 2e-3
    assert abs(loss['N'] / loss['L'] * q**2 - 1) < 1e-3
    print(f"w/w0={q} ({om*MHZ:.1f} MHz): Gamma_L={rate_L(om)/T_AU:.4e}, "
          f"naive={rate_L(om)/q**2/T_AU:.4e} 1/s")
    print(f"   -lnP: L {loss['L']:.5e} V {loss['V']:.5e} naive {loss['N']:.5e} formula {pred:.5e}")
    print(f"   naive/L = {loss['N']/loss['L']:.5f}; (w0/w)^2 = {q**-2:.5f}; "
          f"gamma^2/4w^2 = {gam**2/(4*om**2):.5f}")

def peak(power):
    res = minimize_scalar(lambda q: -rate_L(q * w0) / rate_L(w0) / q**power,
                          bounds=(0.9, 1.1), method='bounded', options={'xatol': 1e-10})
    return (res.x - 1) * w0
assert abs(peak(2) / (-gam**2 / (4 * w0)) - 1) < 1e-2   # higher orders in gamma/w0
assert abs(peak(0)) < 1e-3 * abs(peak(2))
print(f"naive peak shift {peak(2)*MHZ:.3f} MHz; -gamma^2/4w0 = {-gam**2/(4*w0)*MHZ:.3f} MHz")
print(f"length-gauge peak shift {peak(0)*MHZ:.4f} MHz")
lo, hi = w0 - gam / 2, w0 + gam / 2
skew = rate_L(lo) / rate_L(hi)
print(f"rate(w0-gamma/2)/rate(w0+gamma/2): L {skew:.4f}, naive {skew*(hi/lo)**2:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
lambda = 1.95739e-05 Eh; E0 = 50 V/m = 9.72345e-11 au; T = 300 ns = 1.24024e+10 au
w0 = 1.61102e-07 Eh = 1060.00 MHz; Omega = 0.374998 Eh; w_2p1s = 0.374998 Eh
d = -3.00000 a0; z_1s2p = 0.74494 a0; D = -2.23482 a0^2
<2p|d/dz|2s> = -4.83307e-07 1/a0; w0*d = -4.83307e-07; pure Coulomb: below 1e-10
gamma = 1.51622e-08 Eh = 6.2683e+08 1/s = 2pi*99.76 MHz
gamma/w0 = 0.09412; E0|d|/2 = 1.4585e-10 Eh
optical check w=0.1 Eh: M_L = 21.49518177, M_V = 21.49518177 a0^2/Eh
w/w0=+0.7: M_L=-4.62403e+07 M_V=-4.62403e+07 resV=-6.60575e+07 a0^2/Eh
   bgV=1.98172e+07 -D/w=1.98172e+07 bgL=-8.939 a0^2/Eh; resV/resL=1.42857
w/w0=+1.3: M_L=4.62402e+07 M_V=4.62402e+07 resV=3.55694e+07 a0^2/Eh
   bgV=1.06708e+07 -D/w=1.06708e+07 bgL=-8.939 a0^2/Eh; resV/resL=0.76923
w/w0=-0.7: M_L=-8.16005e+06 M_V=-8.16005e+06 resV=1.16572e+07 a0^2/Eh
   bgV=-1.98172e+07 -D/w=-1.98172e+07 bgL=-8.939 a0^2/Eh; resV/resL=-1.42857
w/w0=-1.3: M_L=-6.03135e+06 M_V=-6.03135e+06 resV=4.63949e+06 a0^2/Eh
   bgV=-1.06708e+07 -D/w=-1.06708e+07 bgL=-8.939 a0^2/Eh; resV/resL=-0.76923
w_2p1s/w' - 1 at w=0.7w0: -1.289e-07
w/w0=0.7: full-V rate 5.8863e+03 1/s; L rate, no width 5.8863e+03 1/s
w/w0=1.3: full-V rate 5.8057e+03 1/s; L rate, no width 5.8057e+03 1/s
mid-pulse, w=0.7w0: |cL|=2.60652e-03 |cV|=4.94645e-03 |A d|=2.45945e-03
mid-pulse with decay: bare 2p population L 6.3879e-06, V 2.4444e-05
effective time 3T/8 = 112.5 ns
w/w0=0.7 (742.0 MHz): Gamma_L=5.7491e+03, naive=1.1733e+04 1/s
   -lnP: L 6.46868e-04 V 6.46868e-04 naive 1.32002e-03 formula 6.46775e-04
   naive/L = 2.04063; (w0/w)^2 = 2.04082; gamma^2/4w^2 = 0.00452
w/w0=1.0 (1060.0 MHz): Gamma_L=2.3214e+05, naive=2.3214e+05 1/s
   -lnP: L 2.60840e-02 V 2.60840e-02 naive 2.60839e-02 formula 2.61156e-02
   naive/L = 1.00000; (w0/w)^2 = 1.00000; gamma^2/4w^2 = 0.00221
w/w0=1.3 (1378.0 MHz): Gamma_L=5.6686e+03, naive=3.3542e+03 1/s
   -lnP: L 6.37748e-04 V 6.37748e-04 naive 3.77380e-04 formula 6.37712e-04
   naive/L = 0.59174; (w0/w)^2 = 0.59172; gamma^2/4w^2 = 0.00131
naive peak shift -2.360 MHz; -gamma^2/4w0 = -2.347 MHz
length-gauge peak shift -0.0006 MHz
rate(w0-gamma/2)/rate(w0+gamma/2): L 1.0001, naive 1.2074
ALL CHECKS PASSED
```
